**Trap depth from the gate dependence of capture and emission times**

For a trap in equilibrium with a channel at fixed potential, the program tests $x=t\,k_BT\,S$, where $x$ is the depth from the channel, $t$ the oxide thickness and $S$ the fall of $\ln(\tau_c/\tau_e)$ per gate volt. It integrates capture and emission rates over energy and asserts that their voltage slopes recover planted depths: at fixed channel potential without a gap, and at a self-consistently moving potential both with and without a gap. It also asserts that the log ratio rises when the trap exchanges electrons with the gate instead. A discretised Poisson calculation, including battery work, confirms the fraction of the gate voltage felt by the trap. The polarisation integral is compared with the classical image energy, and the tunnelling integral with Airy functions. For $t=10$ nm, 300 K and $S=10$ per volt, the output gives $x=2.585$ nm. In a model with non-interacting electrons, no interface states, an ideal metal gate and rough MoS$_2$ on SiO$_2$ parameters, channel motion at $5\times10^{12}$ cm$^{-2}$ and a 0.3 nm gap of permittivity one (probably an overestimate of the gap's effect) together reduce the inferred depth to 1.614 nm.

## Verification by program

```python
"""Trap depth from the gate-voltage slope of capture/emission times.

Result under test: for a trap exchanging electrons with the channel,
    depth = thickness * kT * S     (fixed channel potential),
where S is the fall of ln(tau_capture/tau_emission) per gate volt.
If the channel potential psi moves, eta = dpsi/dVg, and
    kT*S = f + (1-f)*eta,  f = (depth+a)/(thickness+a),
where a is the oxide-equivalent thickness of a channel/oxide gap.
Internal units: eV, V, nm, elementary charge; energies are relative
to the channel Fermi level. Material parameters are rough values.
The channel model has non-interacting electrons, all induced by an
ideal metal gate, and no interface states. The bound on eta holds
only within this model. The trap is neutral and spinless when empty.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit, airy

# Inputs
temperature = 300.0
thickness = 10.0
log_slope = 10.0
eps_r = 3.9
mass_channel = 0.5
valleys = 2
density_main = 0.05       # nm^-2
density_low = 0.01        # nm^-2
gap_width = 0.3
barrier = 3.0
mass_tunnel = 0.4
relaxation = 1.0
attempt_time = 1e-13      # s
breakdown_field = 10.0    # MV/cm

kT = sc.k * temperature / sc.e
eps0 = sc.epsilon_0 / sc.e * 1e-9
eps_ox = eps_r * eps0
dos = (2 * valleys * mass_channel * sc.m_e
       / (2 * np.pi * sc.hbar**2) * sc.e * 1e-18)
gap_equiv = eps_r * gap_width


def depth_from_slope(slope, a=0.0, eta=0.0):
    fraction = (kT * slope - eta) / (1 - eta)
    return fraction * (thickness + a) - a


def quantum_capacitance(density):
    return dos * (-np.expm1(-density / (dos * kT)))


def eta_formula(density, a=0.0):
    c_ins = eps_ox / (thickness + a)
    return c_ins / (c_ins + quantum_capacitance(density))


def channel_density(psi):
    return dos * kT * np.logaddexp(0.0, psi / kT)


def psi_from_density(density):
    return kT * np.log(np.expm1(density / (dos * kT)))


def gate_voltage(psi, a=0.0):
    return psi + channel_density(psi) * (thickness + a) / eps_ox


def solve_psi(voltage, a=0.0):
    return brentq(lambda p: gate_voltage(p, a) - voltage,
                  -1.0, 1.0, xtol=1e-14)


def activated_rate(energy_change):
    return np.exp(-(relaxation + energy_change)**2
                  / (4 * relaxation * kT))


def log_time_ratio(trap_level, fermi, band_edge):
    """ln(tau_capture/tau_emission) from energy-integrated rates."""
    energy = np.linspace(band_edge, max(band_edge, fermi) + 2, 8001)
    filled = expit(-(energy - fermi) / kT)
    empty = expit((energy - fermi) / kT)
    capture = simpson(filled * activated_rate(trap_level - energy),
                      x=energy)
    # A trapped electron of one spin can enter half of the states.
    emission = 0.5 * simpson(
        empty * activated_rate(energy - trap_level), x=energy)
    return np.log(emission / capture)


def trap_potential(voltage, psi, depth, a=0.0):
    return psi + (voltage - psi) * (depth + a) / (thickness + a)


# Kinetic ratio against the equilibrium law, including spin
for level in (-0.15, 0.0, 0.12):
    ratio = log_time_ratio(level, 0.0, 0.02)
    assert abs(ratio - (level / kT - np.log(2))) < 1e-8

# Fixed channel potential: recover planted depths from rates
step = 1e-3
psi_fixed = psi_from_density(density_main)
v_fixed = gate_voltage(psi_fixed)
for planted in (0.8, 3.1, 7.0):
    reference = trap_potential(v_fixed, psi_fixed, planted)
    logs = []
    for voltage in (v_fixed - step, v_fixed + step):
        level = reference - trap_potential(voltage, psi_fixed, planted)
        logs.append(log_time_ratio(level, 0.0, -psi_fixed))
    measured = -(logs[1] - logs[0]) / (2 * step)
    assert abs(depth_from_slope(measured) - planted) < 1e-6

# Exchange with the gate: the logarithm must rise instead
planted = 7.0
logs = []
for voltage in (v_fixed - step, v_fixed + step):
    shift = (trap_potential(voltage, psi_fixed, planted)
             - trap_potential(v_fixed, psi_fixed, planted))
    logs.append(log_time_ratio(-v_fixed - shift, -voltage, -voltage - 2))
gate_slope = (logs[1] - logs[0]) / (2 * step)
assert gate_slope > 0
assert abs(gate_slope * kT - (1 - planted / thickness)) < 1e-6

# Moving channel potential, with and without a gap
planted = 3.1
for density in (density_low, density_main):
    for a in (0.0, gap_equiv):
        psi0 = psi_from_density(density)
        v0 = gate_voltage(psi0, a)
        reference = trap_potential(v0, psi0, planted, a)
        logs, psis = [], []
        for voltage in (v0 - step, v0 + step):
            psi = solve_psi(voltage, a)
            level = reference - trap_potential(voltage, psi, planted, a)
            logs.append(log_time_ratio(level, 0.0, -psi))
            psis.append(psi)
        measured = -(logs[1] - logs[0]) / (2 * step)
        eta_numeric = (psis[1] - psis[0]) / (2 * step)
        v_ins = v0 - psi0
        assert abs(eta_numeric - eta_formula(density, a)) < 1e-5
        assert eta_numeric > kT / (kT + v_ins)
        found = depth_from_slope(measured, a, eta_formula(density, a))
        assert abs(found - planted) < 1e-4
        assert depth_from_slope(measured) > planted + 0.05


def charging_energy(voltage, psi, gap, depth, sheet):
    """Field energy minus battery work, due to a negative sheet."""
    h = 0.05
    n_gap, n_ox = round(gap / h), round(thickness / h)
    coupling = np.r_[np.full(n_gap, eps0), np.full(n_ox, eps_ox)] / h
    matrix = np.diag(np.r_[coupling, 0] + np.r_[0, coupling])
    matrix -= np.diag(coupling, 1) + np.diag(coupling, -1)
    energies = []
    for amount in (0.0, sheet):
        charge = np.zeros(len(coupling) + 1)
        charge[n_gap + round(depth / h)] = -amount
        phi = np.zeros_like(charge)
        phi[0], phi[-1] = psi, voltage
        rhs = charge[1:-1] - matrix[1:-1, [0, -1]] @ phi[[0, -1]]
        phi[1:-1] = np.linalg.solve(matrix[1:-1, 1:-1], rhs)
        electrode = matrix @ phi
        field = 0.5 * np.sum(coupling * np.diff(phi)**2)
        energies.append(field - voltage * electrode[-1]
                        - psi * electrode[0])
    return energies[1] - energies[0]


sheet = 0.01
for gap in (0.0, gap_width):
    a = eps_r * gap
    fraction = (planted + a) / (thickness + a)
    by_gate = (charging_energy(1.5, 0.1, gap, planted, sheet)
               - charging_energy(0.5, 0.1, gap, planted, sheet)) / sheet
    by_channel = (charging_energy(1.0, 0.6, gap, planted, sheet)
                  - charging_energy(1.0, -0.4, gap, planted, sheet)) / sheet
    assert abs(by_gate + fraction) < 1e-8
    assert abs(by_channel + 1 - fraction) < 1e-8


def polarisation_energy(c_q, depth, oxide):
    """Trap self-energy with linear screening; air above channel."""
    def integrand(q):
        load = eps0 * q + c_q
        th = np.tanh(q * depth)
        eq = eps_ox * q
        to_channel = eq * (load + eq * th) / (eq + load * th)
        to_gate = eq / np.tanh(q * (oxide - depth))
        response = 1 / (to_channel + to_gate) - 1 / (2 * eq)
        return q * response / (4 * np.pi)
    return quad(integrand, 1e-9, 25 / depth,
                epsabs=1e-12, epsrel=1e-10, limit=300)[0]


depth = depth_from_slope(log_slope)
image = -1 / (16 * np.pi * eps_ox * depth)
assert abs(polarisation_energy(1e9, depth, 1e5) / image - 1) < 1e-3

energies, voltages = [], []
for density in (0.99 * density_main, 1.01 * density_main):
    energies.append(polarisation_energy(
        quantum_capacitance(density), depth, thickness))
    voltages.append(gate_voltage(psi_from_density(density)))
polar_slope = (energies[1] - energies[0]) / (voltages[1] - voltages[0])
polar_shift = thickness * polar_slope

# Tunnelling at the Fermi level through the tilted oxide barrier
field = density_main / eps_ox
wave_factor = 2 * mass_tunnel * sc.m_e * sc.e / sc.hbar**2 * 1e-18
assert barrier > field * thickness


def tunnel_decades(start, stop):
    action = quad(lambda x: np.sqrt(wave_factor * (barrier - field * x)),
                  start, stop)[0]
    return 2 * action / np.log(10)


depth_decades = depth_from_slope(log_slope * np.log(10))
for end in (depth, depth_decades):
    scale = (wave_factor * field)**(1 / 3)
    amplitudes = [airy(scale * (barrier / field - x))[2]
                  for x in (0.0, end)]
    airy_decades = 2 * np.log10(amplitudes[0] / amplitudes[1])
    assert abs(airy_decades - tunnel_decades(0, end)) < 0.2

to_channel = tunnel_decades(0, depth)
to_gate = tunnel_decades(depth, thickness)
alt_channel = tunnel_decades(0, depth_decades)
alt_gate = tunnel_decades(depth_decades, thickness)
assert to_channel < to_gate
assert alt_gate < alt_channel

eta_main = eta_formula(density_main)
eta_low = eta_formula(density_low)
eta_gap = eta_formula(density_main, gap_equiv)
v_ox = field * thickness
heat_shift = depth * 10 / temperature


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (material values are rough)")
show("Temperature", temperature, "K", ".0f")
show("Oxide thickness", thickness, "nm", ".1f")
show("Fall of ln(tau_c/tau_e)", log_slope, "per V", ".1f")
show("Oxide relative permittivity", eps_r, "", ".1f")
show("Channel mass", mass_channel, "electron masses", ".1f")
show("Valley degeneracy", valleys, "", "d")
show("Main carrier density", density_main * 1e14, "cm^-2", ".1e")
show("Low carrier density", density_low * 1e14, "cm^-2", ".1e")
show("Gap width, permittivity one", gap_width, "nm", ".1f")
show("Tunnel barrier", barrier, "eV", ".1f")
show("Tunnel mass", mass_tunnel, "electron masses", ".1f")
show("Attempt time", attempt_time, "s", ".0e")
print("MAIN RESULT")
show("Thermal energy kT", kT, "eV", ".5f")
show("Trap level drop per gate volt", kT * log_slope, "eV")
show("Depth / thickness", depth / thickness)
show("Trap depth", depth, "nm", ".3f")
show("Trap depth converted", 10 * depth, "angstrom", ".2f")
show("Time-ratio factor for +0.1 V", np.exp(-0.1 * log_slope))
show("Largest possible ln slope", 1 / kT, "per V", ".2f")
show("Depth if log means decades", depth_decades, "nm", ".3f")
print("CHANNEL MOTION AND GAP")
show("eta, main density", eta_main, "", ".5f")
show("Model lower bound on eta, main density", kT / (kT + v_ox), "", ".5f")
show("Depth with eta, main density",
     depth_from_slope(log_slope, eta=eta_main), "nm", ".3f")
show("eta, low density", eta_low, "", ".5f")
show("Depth with eta, low density",
     depth_from_slope(log_slope, eta=eta_low), "nm", ".3f")
show("Oxide equivalent of gap", gap_equiv, "nm", ".3f")
show("Depth with gap, fixed channel",
     depth_from_slope(log_slope, gap_equiv), "nm", ".3f")
show("eta with gap, main density", eta_gap, "", ".5f")
show("Depth with gap and eta, main density",
     depth_from_slope(log_slope, gap_equiv, eta_gap), "nm", ".3f")
print("OTHER EFFECTS, MAIN DENSITY, NO GAP")
show("Depth shift from polarisation energy", polar_shift, "nm")
show("Depth increase if T is 10 K higher", heat_shift, "nm", ".3f")
show("Oxide voltage", v_ox, "V", ".3f")
show("Oxide field", 10 * field, "MV/cm", ".3f")
show("Rough breakdown field", breakdown_field, "MV/cm", ".0f")
show("Attenuation, trap to channel", to_channel, "decades", ".1f")
show("Attenuation, trap to gate", to_gate, "decades", ".1f")
show("Tunnelling time to channel",
     attempt_time * 10**to_channel, "s", ".0e")
show("Decade reading: attenuation to channel",
     alt_channel, "decades", ".1f")
show("Decade reading: attenuation to gate",
     alt_gate, "decades", ".1f")
show("Decade reading: time to channel",
     attempt_time * 10**alt_channel, "s", ".0e")
print("verified")
```

Running it gives:

```
INPUTS (material values are rough)
Temperature: 300 K
Oxide thickness: 10.0 nm
Fall of ln(tau_c/tau_e): 10.0 per V
Oxide relative permittivity: 3.9
Channel mass: 0.5 electron masses
Valley degeneracy: 2
Main carrier density: 5.0e+12 cm^-2
Low carrier density: 1.0e+12 cm^-2
Gap width, permittivity one: 0.3 nm
Tunnel barrier: 3.0 eV
Tunnel mass: 0.4 electron masses
Attempt time: 1e-13 s
MAIN RESULT
Thermal energy kT: 0.02585 eV
Trap level drop per gate volt: 0.2585 eV
Depth / thickness: 0.2585
Trap depth: 2.585 nm
Trap depth converted: 25.85 angstrom
Time-ratio factor for +0.1 V: 0.3679
Largest possible ln slope: 38.68 per V
Depth if log means decades: 5.953 nm
CHANNEL MOTION AND GAP
eta, main density: 0.01373
Model lower bound on eta, main density: 0.01102
Depth with eta, main density: 2.482 nm
eta, low density: 0.05512
Depth with eta, low density: 2.153 nm
Oxide equivalent of gap: 1.170 nm
Depth with gap, fixed channel: 1.718 nm
eta with gap, main density: 0.01231
Depth with gap and eta, main density: 1.614 nm
OTHER EFFECTS, MAIN DENSITY, NO GAP
Depth shift from polarisation energy: -0.0053 nm
Depth increase if T is 10 K higher: 0.086 nm
Oxide voltage: 2.320 V
Oxide field: 2.320 MV/cm
Rough breakdown field: 10 MV/cm
Attenuation, trap to channel: 11.9 decades
Attenuation, trap to gate: 25.5 decades
Tunnelling time to channel: 9e-02 s
Decade reading: attenuation to channel: 25.4 decades
Decade reading: attenuation to gate: 12.1 decades
Decade reading: time to channel: 2e+12 s
verified
```
